# Binomial ligand retention and composition disorder in an adsorbed precursor layer: test program

```python
"""Ligand-number disorder in an adsorbed precursor layer.

Result under test: if each of n ligand positions on an adsorbed metal centre
is independently retained with probability p, the retained number k is
binomial with variance n*p*(1-p). Conditions and corrections are tested too.
Symbols: z = p/(1-p) retention weight; kT thermal energy (eV);
M = centres in a surface patch; K = retained ligands in that patch;
u = repulsion energy divided by kT. One ligand per centre is lost in
anchoring and is not counted in n.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import comb

rng = np.random.default_rng(2024)


def binomial(n, p):
    k = np.arange(n + 1)
    return comb(n, k) * p**k * (1 - p)**(n - k)


def mean_var(prob):
    k = np.arange(len(prob))
    mean = np.sum(k * prob)
    return mean, np.sum((k - mean)**2 * prob)


def enumerated(n, log_z, u=0.0):
    """Distribution of k from all 2**n microstates, pair repulsion u."""
    prob = np.zeros(n + 1)
    for state in product((0, 1), repeat=n):
        pairs = sum(a * b for a, b in combinations(state, 2))
        prob[sum(state)] += np.exp(log_z * sum(state) - u * pairs)
    return prob / prob.sum()


def repelling_centre(n, p, u):
    """Variance of k with repulsion u, the mean being held at n*p."""
    f = lambda x: mean_var(enumerated(n, x, u))[0] - n * p
    root = brentq(f, -20, 20, xtol=1e-13)
    return mean_var(enumerated(n, root, u))[1]


def pair_of_centres(n, p, u):
    """Variance and covariance of k1, k2 with energy u*k1*k2, fixed mean."""
    k = np.arange(n + 1)
    k1, k2 = np.meshgrid(k, k, indexing="ij")

    def joint(x):
        w = comb(n, k1) * comb(n, k2) * np.exp(x * (k1 + k2) - u * k1 * k2)
        return w / w.sum()

    root = brentq(lambda x: np.sum(k1 * joint(x)) - n * p,
                  -20, 20, xtol=1e-13)
    w = joint(root)
    var = np.sum((k1 - n * p)**2 * w)
    cov = np.sum((k1 - n * p) * (k2 - n * p) * w)
    return var, cov


def independent_sum(probabilities):
    """Distribution of a sum of independent unequal yes/no variables."""
    prob = np.array([1.0])
    for pj in probabilities:
        prob = np.convolve(prob, [1 - pj, pj])
    return prob


# Example parameters: rough, round values
n, p = 3, 0.6
q = 1 - p
temperature = 523.0              # K
spacing = 0.40                   # nm, adsorption-site spacing
window = 5                       # sites along a patch edge
w_same, w_next = 0.03, 0.01      # eV, ligand-ligand repulsions
energy_spread = 0.03             # eV, site-to-site standard deviation
ligand_diameter = 0.45           # nm
film_density = 9.5               # g/cm3
molar_mass = 178.49 + 2 * 15.999  # g/mol, HfO2
kT = const.k * temperature / const.e
log_z = np.log(p / q)
ideal = n * p * q

# Equilibrium distribution and its response to the retention bias
for nn, pp in ((2, 0.2), (3, 0.6), (6, 0.85)):
    x = np.log(pp / (1 - pp))
    dist = enumerated(nn, x)
    assert np.allclose(dist, binomial(nn, pp), atol=1e-12)
    assert np.isclose(mean_var(dist)[1], nn * pp * (1 - pp), rtol=1e-11)
    h = 1e-4
    slope = (mean_var(enumerated(nn, x + h))[0]
             - mean_var(enumerated(nn, x - h))[0]) / (2 * h)
    assert np.isclose(slope, nn * pp * (1 - pp), rtol=1e-6)

# Fixed total number of retained ligands: list every placement
N_all, R_all = 12, 7
counts = [sum(i < n for i in c) for c in combinations(range(N_all), R_all)]
p_fixed = R_all / N_all
var_fixed = np.var(counts)
factor_fixed = (N_all - n) / (N_all - 1)
assert np.isclose(var_fixed, n * p_fixed * (1 - p_fixed) * factor_fixed)

# Incomplete annealing: master equation, relaxation time = 1
generator = np.zeros((n + 1, n + 1))
for k in range(n + 1):
    if k > 0:
        generator[k - 1, k] += q * k
    if k < n:
        generator[k + 1, k] += p * (n - k)
    generator[k, k] -= q * k + p * (n - k)
start = np.zeros(n + 1)
start[n] = 1
for t in (0.2, 1.0, 3.0):
    evolved = expm(generator * t) @ start
    assert np.allclose(evolved, binomial(n, p + q * np.exp(-t)), atol=1e-11)
evolved = expm(generator) @ start
early_mean, early_var = mean_var(evolved)

# Unequal environments
unequal = np.array([0.3, 0.6, 0.9])
var_unequal = mean_var(independent_sum(unequal))[1]
pm = unequal.mean()
assert np.isclose(var_unequal,
                  n * pm * (1 - pm) - np.sum((unequal - pm)**2))
x8, g8 = np.polynomial.hermite_e.hermegauss(8)
g8 = g8 / g8.sum()
p8 = 1 / (1 + np.exp(-(0.4 + x8)))
redrawn = np.zeros(n + 1)
for idx in product(range(8), repeat=n):
    idx = list(idx)
    redrawn += np.prod(g8[idx]) * independent_sum(p8[idx])
assert np.allclose(redrawn, binomial(n, np.sum(g8 * p8)), atol=1e-12)

xs, gs = np.polynomial.hermite_e.hermegauss(40)
gs = gs / gs.sum()
site_p = lambda c: 1 / (1 + np.exp(-(c + energy_spread / kT * xs)))
centre = brentq(lambda c: np.sum(gs * site_p(c)) - p, -10, 10, xtol=1e-13)
ps = site_p(centre)
var_p = np.sum(gs * (ps - p)**2)
pooled = sum(g * independent_sum([a] * n) for g, a in zip(gs, ps))
var_pooled = mean_var(pooled)[1]
var_thermal = sum(g * mean_var(independent_sum([a] * n))[1]
                  for g, a in zip(gs, ps))
assert np.isclose(var_pooled, ideal + n * (n - 1) * var_p, rtol=1e-9)
assert np.isclose(var_thermal, n * (p * q - var_p), rtol=1e-9)

# Steric repulsion: first-order laws against exact sums at small u
u_small = 1e-3
for nn, pp in ((3, 0.6), (5, 0.3)):
    pq = pp * (1 - pp)
    change = (repelling_centre(nn, pp, u_small) - nn * pq) / u_small
    assert np.isclose(change, -nn * (nn - 1) * pq**2, rtol=0.01)
    cov_small = pair_of_centres(nn, pp, u_small)[1] / u_small
    assert np.isclose(cov_small, -(nn * pq)**2, rtol=0.01)
var_repel = repelling_centre(n, p, w_same / kT)
first_order = ideal * (1 - (n - 1) * w_same / kT * p * q)
assert var_repel < ideal
pair_var, pair_cov = pair_of_centres(n, p, w_next / kT)

# Other anchoring count: n+1 equivalent ligands, at least one exchanged
k_cut = np.arange(n + 1)


def truncated(x):
    w = comb(n + 1, k_cut) * np.exp(x * k_cut)
    return w / w.sum()


x_cut = brentq(lambda x: mean_var(truncated(x))[0] - n * p, -20, 20)
var_cut = mean_var(truncated(x_cut))[1]


# Random sequential adsorption, nearest neighbours excluded, periodic lattice
def adsorb(size):
    occ = [0] * (size * size)
    for s in rng.permutation(size * size).tolist():
        i, j = divmod(s, size)
        if not (occ[(i + 1) % size * size + j]
                or occ[(i - 1) % size * size + j]
                or occ[i * size + (j + 1) % size]
                or occ[i * size + (j - 1) % size]):
            occ[s] = 1
    return np.array(occ).reshape(size, size)


def patch_counts(a):
    m = a.shape[0] // window
    return a.reshape(m, window, m, window).sum(axis=(1, 3)).ravel()


size, layers = 150, 30
M, M_free, K = [], [], []
filled = diagonal = 0
for _ in range(layers):
    occ = adsorb(size)
    near = sum(np.roll(occ, s, axis=ax) for s in (1, -1) for ax in (0, 1))
    assert np.all(near[occ == 1] == 0) and np.all(near[occ == 0] > 0)
    diag = sum(np.roll(occ, (a, b), axis=(0, 1))
               for a in (1, -1) for b in (1, -1))
    filled += occ.sum()
    diagonal += np.sum(occ * diag)
    kept = (rng.random((n, size, size)) < p).sum(axis=0) * occ
    M.append(patch_counts(occ))
    K.append(patch_counts(kept))
    M_free.append(patch_counts(rng.permutation(occ.ravel())
                               .reshape(size, size)))
M, M_free, K = map(np.concatenate, (M, M_free, K))
coverage = filled / (layers * size**2)
neighbours = diagonal / filled
composition_part = ideal * M.mean()
packing_part = (n * p)**2 * M.var()
predicted = composition_part + packing_part
predicted_free = ideal * M_free.mean() + (n * p)**2 * M_free.var()
# 27000 patches: sampling error of a variance is about one per cent
assert np.isclose(K.var(), predicted, rtol=0.04)
assert M.var() < 0.8 * M_free.var()

density = coverage / spacing**2
ligand_density = n * p * density
oh_used = (1 + n * q) * density
hf_per_nm3 = film_density / molar_mass * const.N_A * 1e-21
growth = density / hf_per_nm3
disc = np.pi * ligand_diameter**2 / 4
patch_area = (window * spacing)**2
K_limit = np.pi / (2 * np.sqrt(3)) * patch_area / disc
too_full = np.mean(K > K_limit)
barrier = kT * np.log(const.k * temperature / const.h * 1.0)

print(f"Positions after anchoring n = {n}; retention p = {p:.2f}")
print(f"Temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"Retention weight z = {p/q:.3f}; bias mu = {kT*log_z:.4f} eV")
print("P(k=0..3) =", " ".join(f"{v:.3f}" for v in enumerated(n, log_z)))
print(f"Mean k = {n*p:.3f}; ideal variance = {ideal:.4f} ligands^2")
print(f"Standard deviation of k = {np.sqrt(ideal):.4f} ligands")
print(f"Standard deviation of k/n = {np.sqrt(p*q/n):.4f}")
print(f"Response d<k>/dmu = {ideal/kT:.2f} ligands/eV")
print(f"Fixed total, N = {N_all}, R = {R_all}: variance = {var_fixed:.4f}")
print(f"  binomial value there = {n*p_fixed*(1-p_fixed):.4f}; "
      f"factor = {factor_fixed:.4f}")
print(f"Fixed p_j = 0.3, 0.6, 0.9: variance = {var_unequal:.4f}")
print("-- Layer --")
print(f"Site spacing = {spacing:.2f} nm; jammed coverage = {coverage:.4f}")
print(f"Centre density = {density:.3f} per nm^2")
print(f"Retained-ligand density = {ligand_density:.3f} per nm^2")
print(f"Hydroxyls consumed = {oh_used:.3f} per nm^2")
print(f"Hydroxyl sites available = {1/spacing**2:.3f} per nm^2")
print(f"Film density = {film_density:.1f} g/cm3; "
      f"growth per cycle = {growth:.4f} nm")
print(f"-- Patch {window*spacing:.1f} nm x {window*spacing:.1f} nm --")
print(f"Number of simulated patches = {len(M)}")
print(f"Mean M = {M.mean():.3f}; variance of M = {M.var():.3f}")
print(f"Variance of M, unrestricted placement = {M_free.var():.3f}")
print(f"Mean K = {K.mean():.2f} ligands")
print(f"Composition part of Var K = {composition_part:.2f}")
print(f"Packing part of Var K = {packing_part:.2f}")
print(f"Var K: formula = {predicted:.2f}; simulated = {K.var():.2f}")
print(f"Var K, unrestricted placement, formula = {predicted_free:.2f}")
print("-- Neglected effects, each alone --")
print(f"Same-centre repulsion = {w_same:.3f} eV: variance = {var_repel:.4f}")
print(f"  first-order estimate = {first_order:.4f}; "
      f"exact change = {100*(var_repel/ideal-1):.1f} %")
print(f"Next-centre repulsion = {w_next:.3f} eV: "
      f"pair covariance = {pair_cov:.4f}")
print(f"  variance of k in that pair = {pair_var:.4f}")
print(f"  diagonal neighbours per centre = {neighbours:.3f}")
print(f"  rough change of composition part = "
      f"{100*neighbours*pair_cov/ideal:.1f} %")
print(f"Site energy spread = {energy_spread:.3f} eV: "
      f"std of p = {np.sqrt(var_p):.4f}")
print(f"  pooled variance = {var_pooled:.4f}; thermal = {var_thermal:.4f}")
print(f"Anchoring counted by truncation: variance = {var_cut:.4f}")
print(f"Stopped after one relaxation time: r = {early_mean/n:.4f}; "
      f"variance = {early_var:.4f}")
print(f"Activation free energy for a 1 s exchange time = {barrier:.3f} eV")
print(f"Ligand disc diameter = {ligand_diameter:.2f} nm; "
      f"mean area fraction = {ligand_density*disc:.3f}")
print(f"Close-packing limit of K = {K_limit:.2f}; "
      f"patches above it = {100*too_full:.2f} %")
print("checks complete")
```

It prints:

```
Positions after anchoring n = 3; retention p = 0.60
Temperature = 523 K; kT = 0.04507 eV
Retention weight z = 1.500; bias mu = 0.0183 eV
P(k=0..3) = 0.064 0.288 0.432 0.216
Mean k = 1.800; ideal variance = 0.7200 ligands^2
Standard deviation of k = 0.8485 ligands
Standard deviation of k/n = 0.2828
Response d<k>/dmu = 15.98 ligands/eV
Fixed total, N = 12, R = 7: variance = 0.5966
  binomial value there = 0.7292; factor = 0.8182
Fixed p_j = 0.3, 0.6, 0.9: variance = 0.5400
-- Layer --
Site spacing = 0.40 nm; jammed coverage = 0.3644
Centre density = 2.278 per nm^2
Retained-ligand density = 4.100 per nm^2
Hydroxyls consumed = 5.011 per nm^2
Hydroxyl sites available = 6.250 per nm^2
Film density = 9.5 g/cm3; growth per cycle = 0.0838 nm
-- Patch 2.0 nm x 2.0 nm --
Number of simulated patches = 27000
Mean M = 9.110; variance of M = 1.446
Variance of M, unrestricted placement = 5.718
Mean K = 16.40 ligands
Composition part of Var K = 6.56
Packing part of Var K = 4.69
Var K: formula = 11.24; simulated = 11.19
Var K, unrestricted placement, formula = 25.08
-- Neglected effects, each alone --
Same-centre repulsion = 0.030 eV: variance = 0.5287
  first-order estimate = 0.4900; exact change = -26.6 %
Next-centre repulsion = 0.010 eV: pair covariance = -0.1156
  variance of k in that pair = 0.7322
  diagonal neighbours per centre = 2.554
  rough change of composition part = -41.0 %
Site energy spread = 0.030 eV: std of p = 0.1463
  pooled variance = 0.8484; thermal = 0.6558
Anchoring counted by truncation: variance = 0.7990
Stopped after one relaxation time: r = 0.7472; variance = 0.5667
Activation free energy for a 1 s exchange time = 1.353 eV
Ligand disc diameter = 0.45 nm; mean area fraction = 0.652
Close-packing limit of K = 22.81; patches above it = 3.79 %
checks complete
```
